# Why open-circuit electrodes stiffen a polar film: a numerical check

```python
"""Piezoelectric stiffening of a polar film with fixed in-plane strain.

Result under test: C_open - C_short = e**2 / eps, where
  C_open  : normal stiffness at fixed electrode charge
  C_short : normal stiffness at zero voltage
  e       : charge per area per unit normal strain at zero voltage
  eps     : absolute permittivity at fixed strain
The test relaxes a nonlinear energy model with variables
  eta (normal strain), u (ionic displacement / cell height),
  p (electronic polarization), D (electrode charge per area).
Model units: GPa, C/m^2, GV/m; permittivity is then in C/m^2 per GV/m.
Material constants are rough values in the regime of aluminium nitride.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq

EPS0 = epsilon_0 * 1e9          # C/m^2 per GV/m

# Energy per reference volume, with area fixed and thickness scaled by 1+eta
eta, u, p, D = variables = sp.symbols("eta u p D")
parameters = sp.symbols("stiff couple spring ionq clampe chi P0")
stiff, couple, spring, ionq, clampe, chi, P0 = parameters
polarization = P0 + ionq*u + clampe*eta - 10*eta*u + p
energy = (stiff*eta**2/2 - couple*eta*u + spring*u**2/2
          - 600*eta**3 + 2000*eta*u**2 - 3000*u**3
          + p**2/(2*chi*EPS0)
          + (1 + eta)*(D - polarization)**2/(2*EPS0))
gradient = [sp.diff(energy, v) for v in variables]
energy_f = sp.lambdify((variables, parameters), energy, "numpy")
gradient_f = sp.lambdify((variables, parameters), gradient, "numpy")
hessian_f = sp.lambdify((variables, parameters),
                        sp.hessian(energy, variables).tolist(), "numpy")


def relax(model, strain=0.0, load=0.0, charge=None, field=0.0,
          free_strain=False):
    """Relax the free variables; return them and the energy gradient.

    load = parallel capacitance per area times film thickness:
    0 keeps the charge fixed, infinity holds the voltage at field*thickness.
    """
    start = model[-1]
    x = np.array([strain, 0.0, 0.0, start if charge is None else charge])
    free = ([0] if free_strain else []) + [1, 2] + ([3] if load > 0 else [])
    inverse_load = 1/load if load > 0 else 0.0
    for _ in range(12):
        g = np.array(gradient_f(x, model), float)
        h = np.array(hessian_f(x, model), float)
        g[3] += inverse_load*(x[3] - start) - field
        h[3, 3] += inverse_load
        x[free] -= np.linalg.solve(h[np.ix_(free, free)], g[free])
    return x, np.array(gradient_f(x, model), float)


def stiffness(model, load, step=1e-5):
    return (relax(model, step, load)[1][0]
            - relax(model, -step, load)[1][0])/(2*step)


def measured_e(model, step=1e-5):
    return (relax(model, step, np.inf)[0][3]
            - relax(model, -step, np.inf)[0][3])/(2*step)


def measured_eps(model, free_strain=False, step=1e-4):
    plus = relax(model, load=np.inf, field=step, free_strain=free_strain)
    minus = relax(model, load=np.inf, field=-step, free_strain=free_strain)
    return (plus[0][3] - minus[0][3])/(2*step)


def close(a, b, rel):
    return abs(a - b) <= rel*abs(b)


# Inputs of the example
e33, eps_r, c33 = 1.5, 10.0, 390.0       # C/m^2, none, GPa
eps = eps_r*EPS0
increment = e33**2/eps                   # GPa

# Model with half the permittivity electronic and half ionic
ion_charge, clamped_e, eps_electronic = 10.0, -0.5, 5.0
k_ion = ion_charge**2/((eps_r - eps_electronic)*EPS0)
g_ion = (e33 - clamped_e)*k_ion/ion_charge
tuned = (c33 + g_ion**2/k_ion, g_ion, k_ion, ion_charge, clamped_e,
         eps_electronic - 1, 1.0)
rng = np.random.default_rng(4)
models = [tuned] + [tuple(rng.uniform(
    [300, 100, 1500, 5, -1, 2, -1], [600, 500, 3000, 12, 1, 6, 1]))
    for _ in range(5)]

# Stiffening, load, energy and permittivity relations in every model
worst = 0.0
for model in models:
    e_m, eps_m = measured_e(model), measured_eps(model)
    short_m, open_m = stiffness(model, np.inf), stiffness(model, 0.0)
    gain = open_m - short_m
    worst = max(worst, abs(gain - e_m**2/eps_m))
    assert abs(gain - e_m**2/eps_m) < 1e-4
    for load in (0.02, 0.2, 2.0):
        loaded = stiffness(model, load) - short_m
        assert abs(loaded - e_m**2/(eps_m + load)) < 1e-4
    assert close(measured_eps(model, True), eps_m + e_m**2/short_m, 1e-4)
    tiny = 1e-5
    released = np.mean([energy_f(relax(model, s, 0.0)[0], model)
                        - energy_f(relax(model, s, np.inf)[0], model)
                        for s in (tiny, -tiny)])
    assert abs(released/(0.5*tiny**2) - e_m**2/eps_m) < 1e-2

c_short, c_open = stiffness(tuned, np.inf), stiffness(tuned, 0.0)
assert close(measured_e(tuned), e33, 1e-5)
assert close(measured_eps(tuned), eps, 1e-5)
assert close(c_short, c33, 1e-5)
assert close(c_open - c_short, increment, 1e-5)
half_step = stiffness(tuned, 0.0, 5e-6) - stiffness(tuned, np.inf, 5e-6)
step_shift = abs(half_step - (c_open - c_short))
assert step_shift < 1e-4

# Example at 0.1 % strain
strain, thickness = 1e-3, 1000e-9
field_open = -e33*strain/eps             # GV/m
voltage = field_open*1e9*thickness
state, grad = relax(tuned, strain, 0.0)
assert close(grad[3]/(1 + strain), field_open, 0.02)  # nonlinear terms
secant = (grad[0] - relax(tuned, strain, np.inf)[1][0])/strain
eps_stress = eps + e33**2/c33

# Leakage: integrate the charge at held strain for one predicted time
resistivity = 1e11                       # ohm m
tau = resistivity*eps_r*epsilon_0
held, steps = 1e-5, 40


def charge_rate(charge):
    slope = relax(tuned, held, 0.0, charge)[1][3]/(1 + held)
    return -slope*1e9/resistivity


q, dt = tuned[-1], tau/steps
for _ in range(steps):
    r1 = charge_rate(q)
    r2 = charge_rate(q + dt*r1/2)
    r3 = charge_rate(q + dt*r2/2)
    r4 = charge_rate(q + dt*r3)
    q += dt*(r1 + 2*r2 + 2*r3 + r4)/6
s_short = relax(tuned, held, np.inf)[1][0]
s_open = relax(tuned, held, 0.0)[1][0]
s_late = relax(tuned, held, 0.0, q)[1][0]
left = (s_late - s_short)/(s_open - s_short)
assert close(left, np.exp(-1), 1e-3)

# Parallel capacitance and imperfect electrode screening; the latter assumes
# a screening length independent of strain and a constant bias that offsets
# the initial interface voltage
side, instrument = 100e-6, 10e-12
film_capacitance = eps_r*epsilon_0*side**2/thickness
load = instrument/side**2*thickness*1e9
increment_loaded = e33**2/(eps + load)
screening = 0.1e-9
residual = {h: e33**2/(eps + EPS0*h/screening) for h in (1000e-9, 5e-9)}

# Laterally free film: eliminate in-plane strains from the full matrices
c11, c12, c13, e31 = 400.0, 140.0, 110.0, -0.6
C = np.array([[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]])
piezo = np.array([e31, e31, e33])


def free_stiffness(matrix):
    return 1/np.linalg.inv(matrix)[2, 2]


free_short = free_stiffness(C)
free_open = free_stiffness(C + np.outer(piezo, piezo)/eps)
e_free = e33 - 2*c13*e31/(c11 + c12)
eps_free = eps + 2*e31**2/(c11 + c12)
assert close(free_open - free_short, e_free**2/eps_free, 1e-9)

# Adiabatic stiffening, tested by solving for constant entropy
temperature, expansion, heat = 300.0, 5e-6, 2.4e6   # K, 1/K, J/(m^3 K)
thermal = (c33 + 2*c13)*1e9*expansion               # Pa/K
adiabatic = temperature*thermal**2/heat/1e9


def adiabatic_stress(s):
    T = brentq(lambda t: thermal*s + heat*np.log(t/temperature),
               250, 350, xtol=1e-12)
    return c33*s - thermal*(T - temperature)/1e9


numeric = (adiabatic_stress(1e-4) - adiabatic_stress(-1e-4))/2e-4 - c33
assert close(numeric, adiabatic, 1e-4)

breakdown = 5.0                                      # MV/cm
strain_breakdown = breakdown*0.1*eps/e33

print(f"e33 = {e33} C/m^2")
print(f"relative permittivity, fixed strain = {eps_r}")
print(f"vacuum permittivity = {epsilon_0:.4e} F/m")
print(f"absolute permittivity = {eps_r*epsilon_0:.4e} F/m")
print(f"e33 squared = {e33**2:.2f} C^2/m^4")
print(f"increment e^2/eps = {increment:.2f} GPa")
print(f"C33 short circuit (rough input) = {c33:.0f} GPa")
print(f"C33 open circuit = {c33 + increment:.1f} GPa")
print(f"relative rise of C33 = {100*increment/c33:.2f} %")
print(f"increment / C33 open = {100*increment/(c33+increment):.2f} %")
print(f"model: relaxed C33 short = {c_short:.3f} GPa")
print(f"model: relaxed C33 open = {c_open:.3f} GPa")
print(f"model: shift on halving step = {step_shift:.1e} GPa")
print(f"largest mismatch, {len(models)} models = {worst:.1e} GPa")
print(f"strain = {100*strain:.1f} %")
print(f"film thickness = {thickness*1e9:.0f} nm")
print(f"short-circuit charge = {e33*strain*100:.3f} uC/cm^2")
print(f"open-circuit field = {field_open*10:.4f} MV/cm")
print(f"open-circuit voltage (signed) = {voltage:.2f} V")
print(f"stress short = {c33*strain*1e3:.1f} MPa")
print(f"stress open = {(c33+increment)*strain*1e3:.1f} MPa")
print(f"energy released = {0.5*increment*strain**2*1e6:.2f} kJ/m^3")
print(f"zero-stress permittivity = {eps_stress/EPS0:.3f} (relative)")
print(f"increment if that is misused = {e33**2/eps_stress:.2f} GPa")
print(f"nonlinear model secant increment = {secant:.2f} GPa")
print(f"pad side = {side*1e6:.0f} um")
print(f"film capacitance = {film_capacitance*1e12:.3f} pF")
print(f"instrument capacitance = {instrument*1e12:.0f} pF")
print(f"increment with instrument = {increment_loaded:.2f} GPa")
print(f"total screening length (rough, held fixed) = {screening*1e9:.1f} nm")
for h, value in residual.items():
    print(f"short-circuit residue at {h*1e9:.0f} nm = {value:.3f} GPa")
print(f"resistivity (rough) = {resistivity*100:.0e} ohm cm")
print(f"leakage time = {tau:.2f} s")
print(f"model: increment left after that time = {left:.4f}")
print(f"breakdown field (rough) = {breakdown:.0f} MV/cm")
print(f"strain reaching breakdown = {100*strain_breakdown:.2f} %")
print(f"rough C11, C12, C13 = {c11:.0f}, {c12:.0f}, {c13:.0f} GPa")
print(f"rough e31 = {e31} C/m^2")
print(f"laterally free: effective e = {e_free:.3f} C/m^2")
print(f"laterally free: permittivity = {eps_free/EPS0:.3f} (relative)")
print(f"laterally free: short stiffness = {free_short:.1f} GPa")
print(f"laterally free: increment = {free_open-free_short:.2f} GPa")
print(f"temperature = {temperature:.0f} K")
print(f"thermal expansion (rough) = {expansion:.0e} 1/K")
print(f"heat capacity (rough) = {heat/1e6:.1f} MJ/(m^3 K)")
print(f"thermal stress coefficient = {thermal/1e6:.2f} MPa/K")
print(f"adiabatic minus isothermal C33 = {adiabatic:.2f} GPa")
print("checks complete")
```

Printed output:

```
e33 = 1.5 C/m^2
relative permittivity, fixed strain = 10.0
vacuum permittivity = 8.8542e-12 F/m
absolute permittivity = 8.8542e-11 F/m
e33 squared = 2.25 C^2/m^4
increment e^2/eps = 25.41 GPa
C33 short circuit (rough input) = 390 GPa
C33 open circuit = 415.4 GPa
relative rise of C33 = 6.52 %
increment / C33 open = 6.12 %
model: relaxed C33 short = 390.000 GPa
model: relaxed C33 open = 415.412 GPa
model: shift on halving step = 1.6e-08 GPa
largest mismatch, 6 models = 1.5e-08 GPa
strain = 0.1 %
film thickness = 1000 nm
short-circuit charge = 0.150 uC/cm^2
open-circuit field = -0.1694 MV/cm
open-circuit voltage (signed) = -16.94 V
stress short = 390.0 MPa
stress open = 415.4 MPa
energy released = 12.71 kJ/m^3
zero-stress permittivity = 10.652 (relative)
increment if that is misused = 23.86 GPa
nonlinear model secant increment = 25.26 GPa
pad side = 100 um
film capacitance = 0.885 pF
instrument capacitance = 10 pF
increment with instrument = 2.07 GPa
total screening length (rough, held fixed) = 0.1 nm
short-circuit residue at 1000 nm = 0.025 GPa
short-circuit residue at 5 nm = 4.235 GPa
resistivity (rough) = 1e+13 ohm cm
leakage time = 8.85 s
model: increment left after that time = 0.3679
breakdown field (rough) = 5 MV/cm
strain reaching breakdown = 2.95 %
rough C11, C12, C13 = 400, 140, 110 GPa
rough e31 = -0.6 C/m^2
laterally free: effective e = 1.744 C/m^2
laterally free: permittivity = 10.151 (relative)
laterally free: short stiffness = 345.2 GPa
laterally free: increment = 33.86 GPa
temperature = 300 K
thermal expansion (rough) = 5e-06 1/K
heat capacity (rough) = 2.4 MJ/(m^3 K)
thermal stress coefficient = 3.05 MPa/K
adiabatic minus isothermal C33 = 1.16 GPa
checks complete
```
